# Why a spin-selective tunnel barrier restores spin injection into a semiconductor

**Q.** My ferromagnetic metal carries a current with 50 % spin polarization. I put it in clean ohmic contact with a semiconductor and expect polarized electrons to follow. What stops them?

**A.** We need the laws of the two spin channels first. Let the metal F fill $x<0$ and the semiconductor N fill $x>0$. The channels $+$ and $-$ carry current densities $J_\pm$, with $J=J_++J_-$ positive from F to N. Let $\phi_\pm$ be the electrochemical potential of an electron divided by $-e$, so it is a voltage. I assume a steady state, linear response and diffusive motion. Then

$$J_\pm=-\sigma_\pm\phi_\pm',\qquad J_\pm'=\mp G\Delta,\qquad \Delta=\phi_+-\phi_- .$$

The second law says that spin flips carry charge from one channel to the other. They act as a conductance $G$ per volume.

Electrons enter N when $J<0$. Reversing $J$ reverses every current and splitting, so in linear response the polarization $P=(J_+-J_-)/J$ at the contact is unchanged.

**Q.** Where does $G$ come from?

**A.** In N, the spin density $s=n_+-n_-$ decays at the rate $s/\tau$. One flip changes $s$ by 2, so the net number of flips per volume and time is $s/2\tau$. For nondegenerate electrons at fixed total density $n$, $n_\pm\propto e^{-e\phi_\pm/k_BT}$, which gives $s=-ne\Delta/(2k_BT)$ for small $\Delta$. Each flip from $+$ to $-$ moves charge $-e$, so the charge flow from $+$ to $-$ is

$$-\frac{es}{2\tau}=\frac{ne^2}{4k_BT\tau}\Delta=G\Delta .$$

Differentiating $\Delta'=-J_+/\sigma_++J_-/\sigma_-$ gives

$$\Delta''=G\left(\frac1{\sigma_+}+\frac1{\sigma_-}\right)\Delta=\frac{\Delta}{L^2}.$$

In N, $\sigma_\pm=\sigma_N/2$ and $\sigma_N=ne\mu$, with $\mu$ the mobility. Hence $L_N^2=\sigma_N/4G=(\mu k_BT/e)\tau=D\tau$, by the Einstein relation. A splitting therefore dies out over the spin diffusion length.

**Q.** And how does a splitting limit the polarization?

**A.** Write $\sigma_\pm=\sigma(1\pm\beta)/2$, where $\beta$ is the conductivity polarization, and $J_\pm=(J\pm J_s)/2$. Then

$$\Delta'=\frac{-(J+J_s)(1-\beta)+(J-J_s)(1+\beta)}{\sigma(1-\beta^2)}=\frac{2(\beta J-J_s)}{\sigma(1-\beta^2)},$$

or $J_s=\beta J-\tfrac12\sigma(1-\beta^2)\Delta'$.

In N, $\beta=0$. If N is many $L_N$ thick, $\Delta=\Delta_Ne^{-x/L_N}$. In F, $\Delta=\Delta_Fe^{x/L_F}$. At the contact $J_s=PJ$, so

$$\Delta_N=2r_NPJ,\qquad \Delta_F=2r_F(\beta-P)J,$$

$$r_N=\rho_NL_N,\qquad r_F=\frac{\rho_FL_F}{1-\beta^2},$$

with $\rho=1/\sigma$. These are the spin resistances. In N, $2r_N$ is the splitting per spin current. In F, $2r_F$ is the splitting per spin current missing from the bulk value $\beta J$.

A direct, transparent contact makes each $\phi_\pm$ continuous, so $\Delta_F=\Delta_N$ and

$$P=\frac{\beta r_F}{r_F+r_N}.$$

If $r_N\gg r_F$, N needs a much larger splitting to carry a strongly polarized current away than F can supply: for $0\le P\le\beta$, the splitting in F never exceeds $2r_F\beta|J|$ in magnitude. The current then loses most of its polarization inside F, before it reaches the contact.

**Q.** How bad is this for n-type 4H-SiC?

**A.** Take rough typical values at 300 K: $n=10^{18}$ cm$^{-3}$ and $\mu=200$ cm²/Vs. The spin lifetime, 1 ns, is an assumption. Then $\rho_N=1/(ne\mu)=0.0312$ Ω cm, $D=5.17$ cm²/s and $L_N=\sqrt{D\tau}=719$ nm, so

$$r_N=0.0312\times7.19\times10^{-5}=2.24\times10^{-6}\ \Omega\,\text{cm}^2 .$$

For a 3d ferromagnet, take roughly $\rho_F=10$ μΩ cm, $L_F=40$ nm and $\beta=0.5$:

$$r_F=\frac{10^{-5}\times4\times10^{-6}}{0.75}=5.33\times10^{-11}\ \Omega\,\text{cm}^2 .$$

The ratio $r_N/r_F$ is $4.2\times10^4$, and $P=1.2\times10^{-5}$ for an ideal contact with continuous potentials.

**Q.** The problem is too much resistance in the semiconductor. Why would adding more resistance help?

**A.** Because it sits between the two splittings and lets them differ. Suppose no spin flips occur in the barrier, and give its channels the area resistances

$$R_\pm=2r_b(1\mp\gamma).$$

A positive $\gamma$ favours the $+$ channel. Subtracting the two channel voltages gives

$$\Delta_F-\Delta_N=R_+J_+-R_-J_-$$
$$=r_bJ[(1-\gamma)(1+P)-(1+\gamma)(1-P)]=2r_b(P-\gamma)J.$$

Insert the two splittings and divide by $2J$:

$$r_F(\beta-P)-r_NP=r_b(P-\gamma).$$

Collecting the terms in $P$ gives

$$P=\frac{\beta r_F+\gamma r_b}{r_F+r_b+r_N}.$$

This is a weighted average. F favours polarization $\beta$, the barrier $\gamma$, and N zero. The weights are their resistances.

**Q.** In what sense does the barrier control the channel currents?

**A.** Neglect $r_F$, so that both channels leave F at the same potential and $\Delta_F=0$. Then $R_-J_--R_+J_+=\Delta_N$. Since $PJ=J_+-J_-$, the splitting is $\Delta_N=2r_N(J_+-J_-)$. Moving terms across,

$$(R_++2r_N)J_+=(R_-+2r_N)J_-,$$

$$\frac{J_+}{J_-}=\frac{r_b(1+\gamma)+r_N}{r_b(1-\gamma)+r_N}.$$

The semiconductor adds the same $2r_N$ to each channel and so evens out the currents. When $r_b\gg r_N$, this addition no longer matters and the ratio tends to $R_-/R_+=(1+\gamma)/(1-\gamma)$.

**Q.** Then any sufficiently resistive barrier will do?

**A.** No. With $\gamma=0$ the numerator stays at $\beta r_F$ while the denominator grows. In our example, an unselective barrier of $r_b=10^{-5}$ Ω cm² lowers $P$ from $1.2\times10^{-5}$ to $2.2\times10^{-6}$. Selectivity provides the polarization; resistance lets it prevail over N.

The same $r_b$ with $\gamma=0.4$ gives

$$P\simeq\frac{0.4\times10^{-5}}{(1+0.224)\times10^{-5}}=0.327 .$$

**Q.** Must $r_b$ exceed $r_N$, or is that a rule of thumb?

**A.** There is no threshold. With $r_F$ negligible, $P=\gamma r_b/(r_b+r_N)$. To reach a fraction $f$ of $\gamma$ you need $r_b=r_Nf/(1-f)$: equality for half, nine times $r_N$ for 90 %. At fixed $\gamma=0.4$, the example gives:

| $r_b/r_N$ | $P$ |
|---|---|
| 0.01 | 0.0040 |
| 0.1 | 0.036 |
| 1 | 0.200 |
| 10 | 0.364 |
| 100 | 0.396 |

Even $r_b=0.1\,r_N$ far outdoes the direct contact. The ceiling is $\gamma$, not full polarization.

The formula was tested against a resistor network of both channels, with 600 cells in each material and conductors between the channels for spin flips. Twelve cases used the SiC values above, with $r_b$ from zero to $100\,r_N$. They included unselective and reversed barriers and a nearly half-metallic F. The largest deviation of $P$ was $5\times10^{-5}$, relative to the formula.

**Q.** Is a barrier the only cure?

**A.** No. As $\beta\to1$ at fixed $\rho_F$ and $L_F$, $r_F$ grows without limit and a direct contact also works. To reach $P=0.327$ this way, however, the example needs $1-\beta=1.8\times10^{-5}$. A smaller $r_N$ also helps.

**Q.** What would I see in the currents and voltages at 1000 A/cm²?

**A.** The channels carry $J(1\pm P)/2=663$ and 337 A/cm². Their ratio is 1.97, against the barrier limit of 2.33. The splitting in SiC is

$$\Delta_N=2\times2.24\times10^{-6}\times0.327\times1000\ \text{V}=1.47\ \text{mV}.$$

In F it is only $1.8\times10^{-5}$ mV: the barrier supports nearly all of the difference. The density polarization in SiC has magnitude $\tanh(e\Delta_N/2k_BT)=2.8$ %. A current polarization of 33 % therefore does not mean that 33 % of the electrons present are polarized.

The price is a voltage. In N, the mean $\bar\phi=(\phi_++\phi_-)/2$ has slope $-J/\sigma_N$ right up to the contact. In F, the quantity with constant slope $-J/\sigma_F$ is $\psi=(\sigma_+\phi_++\sigma_-\phi_-)/\sigma_F=\bar\phi+\beta\Delta/2$. The extra voltage is the jump between these two straight lines:

$$V_c=\frac{R_+J_++R_-J_-}{2}+\frac{\beta\Delta_F}{2}$$
$$=J[r_b(1-\gamma P)+\beta r_F(\beta-P)].$$

This is 8.7 mV, a third of the thermal voltage of 25.9 mV, so linear response is a fair first approximation.

**Q.** Can a real oxide supply $10^{-5}$ Ω cm²?

**A.** A rough estimate says so, most comfortably for a low barrier. In a nondegenerate semiconductor, the one-way electron flux onto a plane is $n\bar v/4$, with $\bar v=\sqrt{8k_BT/\pi m}$ and $m=0.33\,m_0$ along the normal. A small voltage $V$ changes one of the two opposing fluxes by the fraction $eV/k_BT$, so a fully open contact has

$$R_0=\frac{k_BT/e}{en\bar v/4}=3.45\times10^{-8}\ \Omega\,\text{cm}^2 .$$

This is small beside $r_N$ but about 650 times $r_F$. If such an open contact were only 1 % selective, the formula would give $P=1.6\times10^{-4}$ instead of the ideal direct-contact value $1.2\times10^{-5}$. Both are tiny, but the ideal value should not be read as a prediction for a real interface.

The two barrier channels in parallel give $R_+R_-/(R_++R_-)=r_b(1-\gamma^2)=8.4\times10^{-6}$ Ω cm². The mean transmission must therefore be $R_0/(8.4\times10^{-6})=4.1\times10^{-3}$.

For a rectangular barrier of height $U$ and thickness $d$, with equal masses throughout, let $k$ be the wavenumber outside and $\kappa$ the decay constant inside. Start from the transmitted wave $te^{ikx}$ at the far face, $x=0$. Continuity of the wave and its slope gives, inside,

$$\psi=t[\cosh\kappa x+(ik/\kappa)\sinh\kappa x].$$

At $x=-d$, the incident amplitude is $(\psi+\psi'/ik)/2$. Setting it to one,

$$\frac1t=\cosh\kappa d+\frac i2\left(\frac\kappa k-\frac k\kappa\right)\sinh\kappa d .$$

Using $\cosh^2=1+\sinh^2$ and $(\kappa/k-k/\kappa)^2+4=(\kappa/k+k/\kappa)^2$,

$$\frac1{|t|^2}=1+\frac{U^2\sinh^2\kappa d}{4E(U-E)} .$$

The thermal flux has weight $e^{-E/k_BT}dE/k_BT$. For $U=1$ eV, averaging with this weight gives the required transmission at $d=0.80$ nm. The band structure of the metal is ignored, so this is an order of magnitude. A height of 1 eV is low for oxides on 4H-SiC, where the SiO$_2$ offset is about 2.7 eV. For $U$ between 2 and 2.7 eV the same estimate gives only about 0.4 to 0.5 nm, one or two atomic layers. It shows why $r_b$ can exceed $r_N$: for $\kappa d\gg1$, resistance grows exponentially with thickness.

**Q.** What would a real SiC contact do that your model leaves out?

**A.** Metals on SiC commonly form a depletion layer, and good ohmic contacts use heavy doping. The chosen $r_b$ is of the rough size of a practical ohmic contact. The lifetime is an assumption, and it matters: at fixed $r_b$, 0.1 ns gives $P=0.37$ and 10 ns gives 0.23.

Depletion is the largest effect I have sized. For band bending $U_b$ and donor density $N_d$, the layer has width $w=\sqrt{2\varepsilon U_b/e^2N_d}$ and profile $U_b(1-x/w)^2$. The tunnelling exponent at the band edge is

$$\frac2\hbar\int_0^w\sqrt{2mU_b}\left(1-\frac xw\right)dx=\frac{w\sqrt{2mU_b}}\hbar .$$

With donors 60 meV deep, $n=10^{18}$ cm$^{-3}$ needs about $2.1\times10^{18}$ donors per cm³. For $U_b=0.5$ eV and relative permittivity 10, $w=16$ nm and the tunnelling factor is $2\times10^{-15}$. Thermal passage over the top, with factor $4\times10^{-9}$, is larger. Larger again is tunnelling by electrons thermally excited partway up the barrier, with an average factor of about $2\times10^{-7}$, but this is still far too small.

A skin doped to $10^{20}$ cm$^{-3}$ has $w=2.4$ nm and a band-edge factor of $7.5\times10^{-3}$. Take first a skin no thicker than $w$: it is fully depleted, and only the bulk electrons supply the current. That uses up much of the reduction in transmission allowed above. To keep the chosen $r_b$, with the product of oxide and skin transmissions averaged over the thermal flux, the oxide would have to shrink to roughly 0.2 nm, no more than about one atomic layer. If the oxide is left unchanged and the factors are simply multiplied, $r_b$ becomes $1.3\times10^{-3}$ Ω cm². The formula then gives $P=0.399$, but the linear voltage estimate is 1.1 V, far outside linear response. Averaging the product of the two transmissions over the thermal flux raises it about fourfold, since both grow with energy. This lowers the voltage to about 0.3 V, still far outside linear response.

A skin thicker than $w$ behaves very differently. Its neutral part is degenerate, with the Fermi level about 0.09 eV above the band edge. Its open-contact resistance is about $5\times10^{-10}$ Ω cm², some 65 times below $R_0$, and its electrons meet the barrier higher up. In the same one-dimensional picture the 0.8 nm oxide then gives $r_b$ of roughly 1 to $6\times10^{-6}$ Ω cm², depending on where the oxide top is placed, and the chosen $r_b$ needs an oxide of about 1 nm. All these estimates assume unchanged selectivity and no spin flips in the skin.

**Q.** And the smaller corrections?

**A.** They act through $r_N$, which makes up about 18 % of the total resistance here, so $P$ changes much less than $r_N$ does.

- **Drift.** For injection, the field $E=\rho_NJ=31$ V/cm carries spins away at speed $v=\mu E$. Put $s\propto e^{-\lambda x/L_N}$ into $Ds''-vs'-s/\tau=0$. With $u=vL_N/2D$, this gives $\lambda^2+2u\lambda=1$. The spin flux is $(D/L_N)(\lambda+2u)s=(D/L_N)s/\lambda$, so $r_N$ is multiplied by $\lambda=\sqrt{1+u^2}-u$, a change of −4 %.
- **Anisotropy.** Since $r_N\propto\mu^{-1/2}$, the difference between the normal mass and the in-plane conductivity mass matters by up to about 11 %, for equal scattering times.
- **Degeneracy.** The density is 0.055 of the effective band density. Fermi statistics raise $r_N$ by about 1 %.
- **Temperature.** With mobility, lifetime and $r_b$ held fixed, donor ionization and thermal energy give $P=0.29$ at 200 K and 0.34 at 500 K.

Without a depletion layer, the applied voltage adds at most 0.11 MV/cm to the oxide field, far below the rough 10 MV/cm at which good oxides break down. A depletion layer adds its own built-in field, $2U_b/ew$ at the contact. For the doped skin above this is about 4 MV/cm in SiC before any voltage is applied. Without interface charge the oxide field is this value times the ratio of the SiC and oxide permittivities, and any applied voltage adds to it, so the margin is much smaller.

**Q.** My current pulse lasts a picosecond. Does any of this survive?

**A.** The steady formula does not apply directly. Suppose a constant spin flux into N is switched on at $t=0$. A unit pulse of flux leaves the surface density $e^{-t/\tau}/\sqrt{\pi Dt}$: diffusion from a reflecting surface, times spin decay. Adding the pulses and substituting $y^2=t'/\tau$,

$$\int_0^t\frac{e^{-t'/\tau}}{\sqrt{\pi Dt'}}dt'=\sqrt{\frac\tau D}\,\mathrm{erf}\sqrt{\frac t\tau}.$$

The splitting is proportional to this density, so the effective spin resistance is $r_N\,\mathrm{erf}\sqrt{t/\tau}$. At 1 ps it is $8.0\times10^{-8}$ Ω cm², 28 times below $r_N$ but still 1500 times the steady $r_F$. This suggests that a direct contact remains badly mismatched. It is an estimate, since a direct contact does not hold the flux constant and F also responds in time. Diffusion itself is reasonable here, because the momentum scattering time is 38 fs.

The lower spin resistance favours the barrier, but the barrier is also a capacitor. With an oxide permittivity of 10, and with all the voltage taken to drop across the oxide, its charging time is

$$r_b(1-\gamma^2)\frac{\varepsilon_{ox}}d=93\ \text{ps}.$$

This is an upper estimate. Near flat bands, SiC screens over the Debye length $\sqrt{\varepsilon k_BT/ne^2}=3.8$ nm. This acts as a second capacitor in series and lowers the time to about 16 ps. During a 1 ps pulse, most of the terminal current still charges the contact instead of tunnelling. The selective resistances still divide the tunnelling part, but they no longer set the polarization of the whole current. The steady result needs pulses long compared with both the charging time and the spin lifetime. The numerical output below lists most of the values used here.

## Table of computed values

```
Temperature 300 K; thermal voltage 25.85 mV
SiC: n 1.0e+18 cm^-3; mobility 200 cm2/Vs; spin lifetime 1.0 ns
SiC masses: normal 0.33, in plane 0.58 and 0.31 m0; valleys 3
F: resistivity 10 uohm cm; LF 40 nm; beta 0.5
Barrier: rb 1.0e-05 ohm cm2; gamma 0.4; J 1000 A/cm2
SiC resistivity 0.0312 ohm cm; D 5.17 cm2/s; LN 719 nm
Spin resistance rN 2.244e-06 ohm cm2
Spin resistance rF 5.333e-11 ohm cm2; rN/rF 4.207e+04
P direct contact 1.188e-05
P unselective barrier, same rb 2.178e-06
P selective barrier 0.3267; rb/rN 4.456; gain over direct 2.749e+04
Sweep rb/rN 0.01: P 0.00397
Sweep rb/rN 0.1: P 0.03637
Sweep rb/rN 1: P 0.20000
Sweep rb/rN 10: P 0.36364
Sweep rb/rN 100: P 0.39604
Largest relative deviation of network P from formula 4.9e-05
Channel resistances up 1.20e-05, down 2.80e-05 ohm cm2
Channel currents up 663.3, down 336.7 A/cm2
Current ratio up/down 1.970; barrier limit 2.333
Splitting in SiC at contact 1.466 mV
Splitting in F at contact 1.849e-05 mV
Density polarization in SiC 2.83 %
Excess contact voltage 8.69 mV
Direct contact reaching same P needs 1-beta = 1.84e-05
Spin lifetime 0.1 ns: rN 7.10e-07 ohm cm2; P 0.3735
Spin lifetime 10 ns: rN 7.10e-06 ohm cm2; P 0.2340
Effective rN 1 ps after switch-on 8.00e-08 ohm cm2; over rF 1.50e+03
Momentum scattering time 38 fs
Barrier charging time 93 ps (oxide permittivity 10)
Open-contact resistance 3.45e-08 ohm cm2; needed mean transmission 4.10e-03
Oxide height 1.0 eV; estimated thickness 0.80 nm
Mean barrier voltage 8.69 mV; field 0.109 MV/cm
Field in SiC 31.2 V/cm; drift changes rN by -4.2 %
Band density Nc 1.83e+19 cm^-3; n/Nc 0.055
Degeneracy changes rN by 0.96 %
Mass anisotropy changes rN by up to 10.7 %
Donor depth 60 meV; donors needed 2.11e+18 cm^-3
At 200 K, fixed mobility and lifetime: rN 3.68e-06 ohm cm2; P 0.2924
At 500 K, fixed mobility and lifetime: rN 1.82e-06 ohm cm2; P 0.3385
Band bending 0.5 eV: thermionic factor 4.0e-09
Depletion at base doping: width 16.2 nm; WKB factor 2.4e-15
Skin doping 1e+20 cm^-3: width 2.35 nm; WKB factor 7.5e-03
Barrier with skin, pessimistic: rb 1.3e-03 ohm cm2; P 0.3993
Its linear voltage estimate 1.12 V
```
